**Scale length of a double-gate transistor with two dielectrics**

The program tests the even-mode equation ε_s sin(ka) sin(kt) = ε_i cos(ka) cos(kt), whose smallest root k₁ gives the scale length Λ = 1/k₁. Here a is half the film thickness, t is the thickness of each insulator, and ε_s and ε_i are the film and insulator permittivities. Assertions compare even and odd roots with a discretized transverse eigenproblem for seven stacks, and check the root intervals, two limits and a mode missed by the tangent form. Two-dimensional Poisson solutions test the decay constant, the mode sums with and without fixed film charge, and the smallest size of the potential's deviation from its long-channel form on the centre line. Symbolic algebra confirms the parabolic length used for comparison. For a 6 nm germanium film with 4 nm insulators of relative permittivity 20, the output gives Λ = 4.17 nm, against 3.755 nm from the parabolic model. It also gives rough sizes for neglected effects, among which contact depletion and tunnelling through the barrier are substantial.

## Verification by program

```python
"""Scale length of a symmetric double-gate transistor with two dielectrics.

Result under test: below threshold the deviation u of the potential from its
long-channel form decays along the channel as exp(-k x), where the even modes obey
    eps_s sin(k a) sin(k t) = eps_i cos(k a) cos(k t),
and the scale length is 1/k for the smallest k.
Symbols: a = half the film thickness, t = insulator thickness, eps_s and eps_i =
relative permittivities of film and insulator, x along the channel, y across it
(y = 0 at the film centre). Lengths are in nm, potentials in V, energies in eV.
In the p-channel example u is this deviation with its sign reversed, so that u > 0
at source and drain; u lowers the hole barrier.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def even_roots(film, t, eps_s, eps_i, count):
    """Even decay constants from the derived equation, one root per bracket."""
    a = film / 2
    contrast = (eps_s - eps_i) / (eps_s + eps_i)

    def mismatch(k):
        return np.cos(k * (a + t)) - contrast * np.cos(k * (a - t))

    unit = np.pi / (a + t)
    return np.array([brentq(mismatch, n * unit, (n + 1) * unit, xtol=1e-15)
                     for n in range(count)])


def odd_roots(film, t, eps_s, eps_i, count):
    a = film / 2

    def mismatch(k):
        return (eps_s * np.cos(k * a) * np.sin(k * t)
                + eps_i * np.sin(k * a) * np.cos(k * t))

    unit = np.pi / (a + t)
    return np.array([brentq(mismatch, (n - 0.5) * unit, (n + 0.5) * unit)
                     for n in range(1, count + 1)])


def parabolic_length(film, t, eps_s, eps_i):
    return np.sqrt(eps_s * film * t / (2 * eps_i) + film**2 / 8)


def mesh(layers, step):
    """Layers are (thickness, normal permittivity, lateral permittivity)."""
    widths, normal, lateral = [], [], []
    for thickness, eps_normal, eps_lateral in layers:
        cells = int(round(thickness / step))
        widths += [thickness / cells] * cells
        normal += [eps_normal] * cells
        lateral += [eps_lateral] * cells
    widths = np.array(widths)
    nodes = np.concatenate([[0.0], np.cumsum(widths)])
    return nodes, widths, np.array(normal), np.array(lateral)


def lump(cell_values):
    """Share each cell integral equally between its two end nodes."""
    result = np.zeros(len(cell_values) + 1)
    result[:-1] += cell_values / 2
    result[1:] += cell_values / 2
    return result


def discrete_constants(layers, count, step=0.01):
    """Decay constants of a whole stack between grounded gates, no formula used."""
    _, widths, normal, lateral = mesh(layers, step)
    link = normal / widths
    mass = lump(lateral * widths)[1:-1]
    diagonal = (link[:-1] + link[1:]) / mass
    off = -link[1:-1] / np.sqrt(mass[:-1] * mass[1:])
    values = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select='i', select_range=(0, count - 1))
    return np.sqrt(values)


def stack(film, t, eps_s, eps_i):
    return [(t, eps_i, eps_i), (film, eps_s, eps_s), (t, eps_i, eps_i)]


# ---- transverse eigenproblem: formula against discretization ----
fixed_ratio_cases = [(6.0, 1.0, 16.0, 5.0), (6.0, 2.0, 16.0, 10.0),
                     (6.0, 4.0, 16.0, 20.0), (6.0, 8.0, 16.0, 40.0)]
other_cases = [(8.0, 1.0, 16.0, 4.0), (4.0, 4.0, 16.0, 9.0), (6.0, 3.0, 12.0, 12.0)]
for case in fixed_ratio_cases + other_cases:
    film, t, eps_s, eps_i = case
    numeric = discrete_constants(stack(*case), 6)
    assert np.allclose(numeric[0::2], even_roots(*case, 3), rtol=2e-4)
    assert np.allclose(numeric[1::2], odd_roots(*case, 3), rtol=2e-4)
    position = numeric[0::2] * (film / 2 + t) / np.pi
    assert np.all(position > np.arange(3)) and np.all(position < np.arange(1, 4))
    assert 1 / numeric[0] > max(film, 2 * t) / np.pi
    product = np.tan(numeric[0] * t) * np.tan(numeric[0] * film / 2)
    assert abs(product / (eps_i / eps_s) - 1) < 1e-3
# A mode with cos(k a) = sin(k t) = 0, which the tangent form would miss.
coincident = discrete_constants(stack(4.0, 4.0, 16.0, 9.0), 8)[0::2]
assert np.min(np.abs(coincident - np.pi / 4)) < 1e-4
uniform = discrete_constants(stack(6.0, 3.0, 12.0, 12.0), 1)[0]
assert abs(1 / uniform - (6.0 + 2 * 3.0) / np.pi) < 1e-3
weak = 1e-3
weak_k = even_roots(6.0, 4.0, 1.0, weak, 1)[0]
remainder = 1 / weak_k**2 - 6.0 * 4.0 / (2 * weak)
assert abs(remainder / (6.0**2 / 12 + 4.0**2 / 3) - 1) < 0.01

# ---- parabolic film with a linear insulator drop, solved symbolically ----
centre, bend, film_s, ins_s, ratio_s = sp.symbols('centre bend film ins ratio', positive=True)
surface = centre + bend * film_s**2 / 4
bend_value = sp.solve(sp.Eq(bend * film_s, -ratio_s * surface / ins_s), bend)
# The symbol is declared positive although the bend is negative: use a free symbol.
free_bend = sp.symbols('free_bend')
bend_value = sp.solve(free_bend * film_s
                      + ratio_s * (centre + free_bend * film_s**2 / 4) / ins_s, free_bend)[0]
length_squared = centre / (-2 * bend_value)
assert sp.simplify(length_squared - film_s * ins_s / (2 * ratio_s) - film_s**2 / 8) == 0

# ---- worked example: rough typical values for a germanium p-channel device ----
film, t, length = 6.0, 4.0, 25.0
eps_s, eps_i = 16.0, 20.0
source_u, drain_bias, low_bias = 0.50, 0.30, 0.05
temperature = 300.0
contact_doping_cm3 = 1e20
a = film / 2
ratio = eps_i / eps_s
modes = even_roots(film, t, eps_s, eps_i, 80)
k1 = modes[0]
scale = 1 / k1
parabolic = parabolic_length(film, t, eps_s, eps_i)
linear_k = brentq(lambda k: k * t * np.tan(k * a) - ratio, 1e-9, np.pi / (2 * a) - 1e-9)
# A linear insulator drop means that the insulator carries no lateral flux.
no_lateral = [(t, eps_i, 1e-3), (film, eps_s, eps_s), (t, eps_i, 1e-3)]
assert abs(discrete_constants(no_lateral, 1, 0.05)[0] / linear_k - 1) < 1e-3

insulator_factor = (np.cos(modes * a) * np.sin(modes * t)
                    + eps_s / eps_i * np.sin(modes * a) * np.cos(modes * t))
norms = eps_s * a + eps_i * insulator_factor**2 * t
amplitudes = 2 * eps_i * np.cos(modes * a) / (modes**2 * t * norms)


def shape(n, y):
    k = modes[n]
    return np.where(y <= a + 1e-9, np.cos(k * y),
                    insulator_factor[n] * np.sin(k * (a + t - y)))


half_layers = [(a, eps_s, eps_s), (t, eps_i, eps_i)]
fine_y, fine_width, fine_eps, _ = mesh(half_layers, 0.005)
weight = lump(fine_eps * fine_width)
plain_weight = lump(fine_width)
shapes = np.array([shape(n, fine_y) for n in range(len(modes))])


def end_profile(y):
    return np.minimum(1.0, (a + t - y) / t)


def project(profile):
    return (shapes * weight) @ profile / np.sum(weight * shapes**2, axis=1)


assert np.allclose(2 * np.sum(weight * shapes[:5]**2, axis=1), norms[:5], rtol=1e-3)
assert np.allclose(project(end_profile(fine_y))[:5], amplitudes[:5], atol=2e-4)
size = np.sqrt(np.sum(weight * shapes[0]**2) * np.sum(weight * shapes[1]**2))
assert abs(np.sum(weight * shapes[0] * shapes[1])) / size < 1e-3
plain_size = np.sqrt(np.sum(plain_weight * shapes[0]**2)
                     * np.sum(plain_weight * shapes[1]**2))
assert abs(np.sum(plain_weight * shapes[0] * shapes[1])) / plain_size > 0.01


def solve_device(device_length, left, right, film_charge=0.0, step=0.125):
    """Two-dimensional Poisson solution; film_charge is rho/eps0 in V/nm^2."""
    _, widths, eps, _ = mesh(half_layers, step)
    link = eps / widths
    diagonal = link.copy()
    diagonal[1:] += link[:-1]
    stiffness_y = diags([-link[:-1], diagonal, -link[:-1]], [-1, 0, 1])
    mass_y = lump(eps * widths)[:-1]
    inside = int(round(device_length / step)) - 1
    side = -np.ones(inside - 1)
    stiffness_x = diags([side, 2 * np.ones(inside), side], [-1, 0, 1]) / step
    matrix = kron(stiffness_x, diags(mass_y)) + kron(step * identity(inside), stiffness_y)
    in_film = np.where(np.cumsum(widths) <= a + 1e-9, 1.0, 0.0)
    load = np.tile(step * film_charge * lump(in_film * widths)[:-1], (inside, 1))
    load[0] += mass_y * left[:-1] / step
    load[-1] += mass_y * right[:-1] / step
    inner = spsolve(matrix.tocsc(), load.ravel()).reshape(inside, -1)
    return np.vstack([left[:-1], inner, right[:-1]])


def decay_factors(x, device_length):
    k = modes[:, None]
    return ((np.exp(-k * x) - np.exp(-k * (2 * device_length - x)))
            / (1 - np.exp(-2 * k * device_length)))


def mode_sum(x, y, left_amp, right_amp):
    values = np.array([shape(n, np.array(y)) for n in range(len(modes))])
    return ((left_amp * values) @ decay_factors(x, length)
            + (right_amp * values) @ decay_factors(length - x, length))


# ---- two-dimensional checks ----
coarse_y = mesh(half_layers, 0.125)[0]
grid_x = np.linspace(0, length, int(round(length / 0.125)) + 1)
unit_end = end_profile(coarse_y)
long_device = solve_device(60.0, unit_end, 0 * unit_end)
for height in (0.0, a, a + t / 2):
    column = int(round(height / 0.125))
    slope = np.log(long_device[160, column] / long_device[240, column]) / 10.0
    assert abs(slope / k1 - 1) < 1e-3

unit_solution = solve_device(length, unit_end, 0 * unit_end)
drain_u = source_u + drain_bias
numeric_u = source_u * unit_solution + drain_u * unit_solution[::-1]
for height in (0.0, a):
    column = int(round(height / 0.125))
    series = mode_sum(grid_x, height, source_u * amplitudes, drain_u * amplitudes)
    assert np.max(np.abs(series - numeric_u[:, column])[8:-8]) < 2e-3

# Fixed film charge changes the long-channel part but not the modes.
test_charge = const.e * 1e25 / const.epsilon_0 * 1e-18


def long_channel(y):
    film_part = test_charge * ((a**2 - y**2) / (2 * eps_s) + a * t / eps_i)
    return np.where(y <= a, film_part, test_charge * a * (a + t - y) / eps_i)


charged = solve_device(length, -source_u * unit_end, -drain_u * unit_end, test_charge)
left_amp = project(-source_u * end_profile(fine_y) - long_channel(fine_y))
right_amp = project(-drain_u * end_profile(fine_y) - long_channel(fine_y))
for height in (0.0, a):
    series = long_channel(np.array(height)) + mode_sum(grid_x, height, left_amp, right_amp)
    assert np.max(np.abs(series - charged[:, int(round(height / 0.125))])[8:-8]) < 3e-3


def lowest_u(bias, k, device_length):
    left = amplitudes[0] * source_u
    right = amplitudes[0] * (source_u + bias)
    assert right < left * np.cosh(k * device_length)
    return (np.sqrt(2 * left * right * np.cosh(k * device_length) - left**2 - right**2)
            / np.sinh(k * device_length))


u_min = lowest_u(drain_bias, k1, length)
u_min_low = lowest_u(low_bias, k1, length)
numeric_low = source_u * unit_solution + (source_u + low_bias) * unit_solution[::-1]
assert abs(np.min(numeric_u[:, 0]) / u_min - 1) < 0.01
assert abs(np.min(numeric_low[:, 0]) / u_min_low - 1) < 0.01
dibl = 1e3 * (u_min - u_min_low) / (drain_bias - low_bias)
u_min_parabolic = lowest_u(drain_bias, 1 / parabolic, length)

# ---- sizes of neglected effects; masses, gap and layer data are rough ----
hole_normal_mass, hole_density_mass, hole_transport_mass = 0.20, 0.35, 0.06
gap, layer_thickness, layer_eps = 0.66, 0.5, 6.0
thermal = const.k * temperature / const.e
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
layered = [(t, eps_i, eps_i), (layer_thickness, layer_eps, layer_eps),
           (film, eps_s, eps_s), (layer_thickness, layer_eps, layer_eps),
           (t, eps_i, eps_i)]
layered_scale = 1 / discrete_constants(layered, 1)[0]
amp_grounded = project(np.where(fine_y <= a + 1e-9, 1.0, 0.0))[0]
amp_full = project(np.ones_like(fine_y))[0]
doping_nm3 = contact_doping_cm3 * 1e-21
fermi_depth = kinetic / hole_density_mass * (3 * np.pi**2 * doping_nm3)**(2 / 3)
charge_scale = const.e / const.epsilon_0 * 1e9
source_field = amplitudes[0] * source_u * k1
drain_field = amplitudes[0] * drain_u * k1
source_depletion = eps_s * source_field / (charge_scale * doping_nm3)
drain_depletion = eps_s * drain_field / (charge_scale * doping_nm3)
u_min_depleted = lowest_u(drain_bias, k1, length + source_depletion + drain_depletion)
confinement = kinetic * np.pi**2 / (hole_normal_mass * film**2)
barrier = source_u - u_min
band_density = 2 * (hole_density_mass * thermal / (4 * np.pi * kinetic))**1.5
top_density = band_density * np.exp(-(barrier - fermi_depth) / thermal)
top_shift = charge_scale * top_density * a * (a / (2 * eps_s) + t / eps_i)
path = np.linspace(0, length, 1001)
profile = source_u - mode_sum(path, 0.0, source_u * amplitudes, drain_u * amplitudes)
source_spill = path[np.argmax(profile > fermi_depth)]
drain_spill = length - path[np.where(profile > fermi_depth - drain_bias)[0][-1]]
energies = np.linspace(0, np.max(profile), 600)
actions = np.array([trapezoid(np.sqrt(np.clip(profile - energy, 0, None)
                                      * hole_transport_mass / kinetic), path)
                    for energy in energies])
occupation = 1 / (1 + np.exp((energies - fermi_depth) / thermal))
tunnel_flux = trapezoid(np.exp(-2 * actions) * occupation, energies)
over_flux = thermal * np.log1p(np.exp((fermi_depth - np.max(profile)) / thermal))
band_margin = gap - (drain_u - u_min - fermi_depth)
insulator_field = drain_u / t * 10

print(f"film thickness {film:.1f} nm, insulator thickness {t:.1f} nm")
print(f"gate length {length:.1f} nm, temperature {temperature:.0f} K")
print(f"relative permittivity: film {eps_s:.1f}, insulator {eps_i:.1f}")
print(f"end value U_s {source_u:.2f} V, drain bias magnitude {drain_bias:.2f} V")
print(f"permittivity ratio eps_i/eps_s {ratio:.4f}")
print(f"lowest decay constant k1 {k1:.5f} nm^-1")
print(f"k1*a {k1 * a:.4f} rad, k1*t_i {k1 * t:.4f} rad")
print(f"tan(k1*a) {np.tan(k1 * a):.4f}, tan(k1*t_i) {np.tan(k1 * t):.4f}")
print(f"scale length {scale:.4f} nm = {scale * 1e-9:.4e} m")
print(f"pi/k1 in the other convention {np.pi / k1:.3f} nm")
print(f"second even mode: decay length {1 / modes[1]:.4f} nm")
print(f"lowest odd mode: decay length {1 / odd_roots(film, t, eps_s, eps_i, 1)[0]:.4f} nm")
print(f"lower bound max(t_s, 2 t_i)/pi {max(film, 2 * t) / np.pi:.4f} nm")
print(f"parabolic film, linear insulator: length {parabolic:.4f} nm")
print(f"cosine film, linear insulator: length {1 / linear_k:.4f} nm")
print(f"mode value at film surface / centre {np.cos(k1 * a):.4f}")
print(f"insulator normal field, gate / film side {1 / np.cos(k1 * t):.4f}")
print("fixed t_i/eps_i = 0.2 nm, film 6 nm, film permittivity 16:")
for case in fixed_ratio_cases:
    exact = 1 / even_roots(*case, 1)[0]
    print(f"  t_i {case[1]:.1f} nm, eps_i {case[3]:.0f}: full {exact:.4f} nm, "
          f"parabolic {parabolic_length(*case):.4f} nm")
print(f"mode 1: insulator factor B {insulator_factor[0]:.4f}, amplitude A1 {amplitudes[0]:.4f}")
print(f"mode 2: amplitude A2 {amplitudes[1]:.4f}")
print(f"gate length / scale length {length / scale:.4f}")
print(f"u_min, lowest mode {1e3 * u_min:.2f} mV")
print(f"u_min, two-dimensional solution {1e3 * np.min(numeric_u[:, 0]):.2f} mV")
print(f"u_min with parabolic length, same A1 {1e3 * u_min_parabolic:.2f} mV")
print(f"u_min at drain bias {low_bias:.2f} V: {1e3 * u_min_low:.2f} mV")
print(f"drain-induced barrier lowering {dibl:.1f} mV/V")
print(f"hole barrier above source band edge {barrier:.4f} eV")
print("Neglected effects (rough inputs):")
print(f"layer {layer_thickness:.1f} nm, permittivity {layer_eps:.0f}: scale length {layered_scale:.4f} nm")
print(f"A1 if insulator ends are at gate / film-end potential {amp_grounded:.3f} / {amp_full:.3f}")
print(f"contact doping {contact_doping_cm3:.1e} cm^-3, Fermi depth at 0 K {fermi_depth:.3f} eV")
print(f"depletion in source {source_depletion:.2f} nm, in drain {drain_depletion:.2f} nm")
print(f"u_min with channel longer by both depletions {1e3 * u_min_depleted:.1f} mV")
print(f"hole spill into channel, confinement ignored: source end {source_spill:.2f} nm, drain end {drain_spill:.2f} nm")
print(f"masses/m0: normal {hole_normal_mass:.2f}, density {hole_density_mass:.2f}, "
      f"transport {hole_transport_mass:.2f}")
print(f"hole confinement energy {1e3 * confinement:.1f} meV")
print(f"hole density at barrier top, bulk density of states {top_density * 1e21:.2e} cm^-3")
print(f"potential shift from that density {1e3 * top_shift:.4f} mV")
print(f"tunnelling / over-barrier hole flux, semiclassical (high) estimate {tunnel_flux / over_flux:.3f}")
print(f"gap {gap:.2f} eV; channel conduction edge above drain Fermi level {band_margin:.3f} eV")
print(f"insulator field at drain end plane {insulator_field:.2f} MV/cm")
print("no test failed")
```

Printed output:

```
film thickness 6.0 nm, insulator thickness 4.0 nm
gate length 25.0 nm, temperature 300 K
relative permittivity: film 16.0, insulator 20.0
end value U_s 0.50 V, drain bias magnitude 0.30 V
permittivity ratio eps_i/eps_s 1.2500
lowest decay constant k1 0.23985 nm^-1
k1*a 0.7195 rad, k1*t_i 0.9594 rad
tan(k1*a) 0.8763, tan(k1*t_i) 1.4265
scale length 4.1693 nm = 4.1693e-09 m
pi/k1 in the other convention 13.098 nm
second even mode: decay length 1.5137 nm
lowest odd mode: decay length 2.2624 nm
lower bound max(t_s, 2 t_i)/pi 2.5465 nm
parabolic film, linear insulator: length 3.7550 nm
cosine film, linear insulator: length 3.5709 nm
mode value at film surface / centre 0.7521
insulator normal field, gate / film side 1.7421
fixed t_i/eps_i = 0.2 nm, film 6 nm, film permittivity 16:
  t_i 1.0 nm, eps_i 5: full 3.6059 nm, parabolic 3.7550 nm
  t_i 2.0 nm, eps_i 10: full 3.7134 nm, parabolic 3.7550 nm
  t_i 4.0 nm, eps_i 20: full 4.1693 nm, parabolic 3.7550 nm
  t_i 8.0 nm, eps_i 40: full 5.9165 nm, parabolic 3.7550 nm
mode 1: insulator factor B 0.9185, amplitude A1 1.1320
mode 2: amplitude A2 -0.0882
gate length / scale length 5.9962
u_min, lowest mode 71.23 mV
u_min, two-dimensional solution 71.22 mV
u_min with parabolic length, same A1 51.24 mV
u_min at drain bias 0.05 V: 59.08 mV
drain-induced barrier lowering 48.6 mV/V
hole barrier above source band edge 0.4288 eV
Neglected effects (rough inputs):
layer 0.5 nm, permittivity 6: scale length 4.5756 nm
A1 if insulator ends are at gate / film-end potential 0.762 / 1.326
contact doping 1.0e+20 cm^-3, Fermi depth at 0 K 0.224 eV
depletion in source 1.20 nm, in drain 1.92 nm
u_min with channel longer by both depletions 49.1 mV
hole spill into channel, confinement ignored: source end 2.95 nm, drain end 1.70 nm
masses/m0: normal 0.20, density 0.35, transport 0.06
hole confinement energy 52.2 meV
hole density at barrier top, bulk density of states 1.92e+15 cm^-3
potential shift from that density 0.0306 mV
tunnelling / over-barrier hole flux, semiclassical (high) estimate 0.846
gap 0.66 eV; channel conduction edge above drain Fermi level 0.156 eV
insulator field at drain end plane 2.00 MV/cm
no test failed
```
